# Lifshitz tail of a random binary chain and its absence in CPA: verification in Python

```python
# Result under test: in a random binary chain the number of states per site obeys
#   x p^(pi/k) <= N(E) <= p^(pi/k - 2 - 4t/Delta),   E = 2t(1 - cos k),
# so ln N -> -c/sqrt(E) with c = pi sqrt(t) |ln p|, while single-site CPA has
# no states below a strictly positive edge.
# t: hopping; Delta: B-site energy above A; x: B fraction; p = 1-x: A fraction;
# E: energy above the pure-A floor; lam = pi/k: run length in sites.
# Energies are in meV and lengths in nm unless a ratio to t is stated.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, eigvalsh
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh
from scipy.special import gamma, i0e, jv


def ids(lam, ratio, x, cells=200):
    """Lower and upper bracket of N from the monotone phase map.
    ratio = Delta/t. Phases are rounded down (lower) or up (upper)."""
    result = []
    for up in (False, True):
        size = int(np.floor(lam*cells + 1e-6) if up
                   else np.ceil(lam*cells - 1e-6))
        k = np.pi*cells/size
        theta = np.pi*((np.arange(size) + cells) % size)/size
        kicked = np.arctan2(np.sin(theta), np.cos(theta)
                            + ratio/np.sin(k)*np.sin(theta))*size/np.pi
        target = (np.ceil(kicked - 1e-9) if up
                  else np.floor(kicked + 1e-9)).astype(int)
        weight = np.zeros(size)
        weight[0] = 1.0
        steps = int(6*lam) + 400
        for n in range(steps):
            if n == steps//2:
                halfway = weight[size - cells:].sum()
            weight = ((1 - x)*np.roll(weight, cells)
                      + x*np.bincount(target, weights=weight, minlength=size))
        final = weight[size - cells:].sum()
        assert abs(final/halfway - 1) < 1e-5
        result.append(final)
    return result


def ids_mid(lam, ratio, x):
    low, high = ids(lam, ratio, x)
    return np.sqrt(low*high)


# ---------- layer-resolved superlattice: source of t and Delta ----------
KIN = const.hbar**2/(2*const.m_e)/const.e*1e3*1e18   # meV nm^2
M_WELL, M_BARR, V_BARR = 0.067, 0.092, 250.0         # rough typical values
W_A, W_B, BARR, H = 5.0, 3.0, 2.0, 0.05
X = 0.4
P = 1 - X


def layers(widths):
    mass, pot = [], []
    half = int(round(BARR/2/H))
    for width in widths:
        n = int(round(width/H))
        mass += [M_BARR]*half + [M_WELL]*n + [M_BARR]*half
        pot += [V_BARR]*half + [0.0]*n + [V_BARR]*half
    return np.array(mass), np.array(pot)


def bloch(width, q):
    mass, pot = layers([width])
    bond = KIN/H**2/((mass + np.roll(mass, -1))/2)   # bond i to i+1
    n = len(pot)
    ham = np.diag(pot + bond + np.roll(bond, 1)).astype(complex)
    i = np.arange(n - 1)
    ham[i, i + 1] = ham[i + 1, i] = -bond[:-1]
    ham[n - 1, 0] -= bond[-1]*np.exp(1j*q)
    ham[0, n - 1] -= bond[-1]*np.exp(-1j*q)
    return eigvalsh(ham, subset_by_index=[0, 0])[0]


def kp_rhs(E, width):
    """Matching condition of the periodic layers: cos q as function of E."""
    k = np.sqrt(M_WELL*E/KIN)
    kap = np.sqrt(M_BARR*(V_BARR - E)/KIN)
    xi = kap*M_WELL/(k*M_BARR)
    return (np.cos(k*width)*np.cosh(kap*BARR)
            + 0.5*(xi - 1/xi)*np.sin(k*width)*np.sinh(kap*BARR))


floor_A, top_A = bloch(W_A, 0.0), bloch(W_A, np.pi)
floor_B = bloch(W_B, 0.0)
curve = 2*(1 - np.cos(0.1))
t = (bloch(W_A, 0.1) - floor_A)/curve
t_B = (bloch(W_B, 0.1) - floor_B)/curve
Delta = floor_B - floor_A
ratio = Delta/t
kp_floor = brentq(lambda E: kp_rhs(E, W_A) - 1, 1.0, (floor_A + top_A)/2)
assert abs(kp_floor - floor_A) < 0.3           # finite grid spacing
assert abs(kp_rhs(floor_A + t*curve, W_A) - np.cos(0.1)) < 0.02
c = np.pi*np.sqrt(t)*abs(np.log(P))


def lam_of(E):
    return np.pi/(2*np.arcsin(np.sqrt(E/(4*t))))


def energy_of(lam):
    return 2*t*(1 - np.cos(np.pi/lam))


# ---------- hard walls: phase map against the sum over runs ----------
for lam in (12.0, 12.3):
    series = X/P*sum(P**np.ceil(j*lam - 1e-9) for j in range(1, 60))
    assert abs(ids(lam, 1e10, X)[0]/series - 1) < 1e-6

# ---------- two-sided bound for several alloys and energies ----------
for r, y in ((0.8, 0.2), (4.0, 0.4), (20.0, 0.6)):
    for lam in (6.5, 9.02, 12.7, 20.3, 41.5):
        low, high = ids(lam, r, y)
        assert y*(1 - y)**lam <= low
        assert high <= (1 - y)**(lam - 2 - 4/r)

# ---------- tail constant from the numerical N(E) ----------
table = []
for lam in (10.0, 20.0, 40.0, 80.0, 160.0):
    table.append((lam, energy_of(lam), ids_mid(lam, ratio, X)))
(_, e1, n1), (_, e2, n2) = table[-2:]
c_num = -(np.log(n2) - np.log(n1))/(e2**-0.5 - e1**-0.5)
assert abs(c_num/c - 1) < 0.01


# ---------- CPA edge from the real branch ----------
def sigma_real(S, r, x):                       # energies in units of t
    return 2*x*r*S/(r + S + np.sqrt((r + S)**2 - 4*x*r*S))


def cpa_edge(r, x, d=1, closed=True):
    y = np.linspace(-12, 24, 5000)
    s = np.exp(y)
    kernel = s*i0e(2*s)**d

    def minus_energy(log_u):
        u = np.exp(log_u)
        if closed:
            S = np.sqrt(u*(u + 4))
        else:
            S = 1/np.trapezoid(kernel*np.exp(-u*s), y) if hasattr(
                np, "trapezoid") else 1/np.trapz(kernel*np.exp(-u*s), y)
        return u - sigma_real(S, r, x)
    best = minimize_scalar(minus_energy, bounds=(-14, 3), method="bounded",
                           options={"xatol": 1e-9})
    return -best.fun


edge = t*cpa_edge(ratio, X)
edge_hard = 2*t*(1 - np.sqrt(1 - X**2))
assert abs(t*cpa_edge(1e8, X)/edge_hard - 1) < 1e-5
assert abs(t*cpa_edge(ratio, X, 1, False)/edge - 1) < 1e-3
edge_2d = cpa_edge(ratio, X, 2, False)
edge_3d = cpa_edge(ratio, X, 3, False)
assert 0 < edge < edge_hard and edge_2d > 0 and edge_3d > 0


# ---------- CPA iterated at complex energy, independent of that branch ----
def cpa_dos(E, eta):
    z, sig = E/t + 1j*eta, X*ratio - 0.1j
    for _ in range(200000):
        w = z - sig
        cavity = np.sqrt(w)*np.sqrt(w - 4) + sig
        mean_g = P/cavity + X/(cavity - ratio)
        new = cavity - 1/mean_g
        change = abs(new - sig)
        sig = new
        if change < 1e-13:
            return -mean_g.imag/np.pi/t
    raise AssertionError("CPA iteration did not converge")


below = [cpa_dos(0.98*edge, eta) for eta in (1e-6, 1e-7)]
above = [cpa_dos(1.02*edge, eta) for eta in (1e-6, 1e-7)]
assert abs(below[0]/below[1] - 10) < 0.1       # vanishes with eta
assert abs(above[0]/above[1] - 1) < 0.01 and above[1] > 1e3*below[1]

# ---------- true weight below the CPA edge, by diagonalization too --------
lam_edge = lam_of(edge)
miss_low, miss_high = ids(lam_edge, ratio, X)
rng = np.random.default_rng(5)
sites, chains, found = 2000, 150, 0
for _ in range(chains):
    diag = 2*t + Delta*(rng.random(sites) < X)
    found += len(eigh_tridiagonal(diag, -t*np.ones(sites - 1),
                                  eigvals_only=True, select="v",
                                  select_range=(-1.0, edge), tol=1e-3))
miss_diag = found/(sites*chains)
assert 0.92*miss_low < miss_diag < 1.08*miss_high   # sampling noise


# ---------- rare balls in two and three dimensions ----------
def ball_constant(d):
    j = brentq(lambda z: jv(d/2 - 1, z), 1.0, 3.5)
    return np.pi**(d/2)/gamma(d/2 + 1)*j**d


def lattice_ball(radius, d):
    n = int(radius) + 2
    axes = np.meshgrid(*[np.arange(-n, n + 1) - s
                         for s in (0.31, 0.17, 0.43)[:d]], indexing="ij")
    inside = sum(a**2 for a in axes) < radius**2
    label = -np.ones(inside.shape, int)
    count = int(inside.sum())
    label[inside] = np.arange(count)
    rows, cols = [], []
    for ax in range(d):
        a = np.moveaxis(label, ax, 0)[:-1].ravel()
        b = np.moveaxis(label, ax, 0)[1:].ravel()
        ok = (a >= 0) & (b >= 0)
        rows += [a[ok], b[ok]]
        cols += [b[ok], a[ok]]
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    hop = coo_matrix((np.ones(len(rows)), (rows, cols)),
                     shape=(count, count)).tocsr()
    top = eigsh(hop, k=1, which="LA", ncv=40, tol=1e-9, v0=np.ones(count),
                return_eigenvectors=False)[0]
    return count, 2*d - top


assert abs(ball_constant(1) - np.pi) < 1e-10
ball_num = {}
for d, radii in ((2, (12, 18, 24, 30, 36)), (3, (7, 9, 11, 13, 15))):
    data = [lattice_ball(R, d) for R in radii]
    slope = np.polyfit([v**(1/d) for v, _ in data],
                       [e**-0.5 for _, e in data], 1)[0]
    ball_num[d] = slope**-d
    assert abs(ball_num[d]/ball_constant(d) - 1) < 0.04   # ragged surface
    assert ball_num[d] < (d*np.pi**2)**(d/2)   # beats the cube


# ---------- pure runs: real layers against the chain ----------
def run_layers(L):
    mass, pot = layers([W_B]*6 + [W_A]*L + [W_B]*6)
    inner = KIN/H**2/((mass[1:] + mass[:-1])/2)
    left = np.concatenate([[KIN/H**2/mass[0]], inner])
    right = np.concatenate([inner, [KIN/H**2/mass[-1]]])
    return eigh_tridiagonal(pot + left + right, -inner, eigvals_only=True,
                            select="i", select_range=(0, 0))[0] - floor_A


def run_chain(L):
    diag = 2*t + Delta*np.array([1]*6 + [0]*L + [1]*6)
    return eigh_tridiagonal(diag, -t*np.ones(L + 11), eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


run10, run20, run40 = (run_layers(L) for L in (10, 20, 40))
chain10 = run_chain(10)
c_layers = abs(np.log(P))*20/(run40**-0.5 - run20**-0.5)
assert abs(c_layers/c - 1) < 0.015
assert abs(run10/chain10 - 1) < 0.15           # model error at the walls

# ---------- finite sample and neglected effects ----------
PERIODS = 200
lam_one = brentq(lambda v: np.log(PERIODS*ids_mid(v, ratio, X)), 4, 40,
                 xtol=0.005)
grid = np.linspace(0.08, 1.0, 24)*edge
values = np.array([ids_mid(lam_of(E), ratio, X) for E in grid])
area = np.sum((values[1:] + values[:-1])/2*np.diff(grid))
dos_2d = M_WELL/(2*np.pi*KIN)*1e14             # per meV cm^2, with spin
MONO, GAP, TAU = 0.283, 1500.0, 1e-12          # rough typical values
floor_wide = brentq(lambda E: kp_rhs(E, W_A + MONO) - 1, 1.0,
                    (floor_A + top_A)/2)
period = W_A + BARR
field = edge*1e-3/(lam_edge*period*1e-7)/1e3   # kV/cm
kT = const.k/const.e*1e3

print(f"Well A, well B, barrier widths: {W_A}, {W_B}, {BARR} nm")
print(f"Barrier height (rough): {V_BARR:.0f} meV")
print(f"Well and barrier masses (rough): {M_WELL}, {M_BARR} m_e")
print(f"B fraction x: {X}; |ln(1-x)|: {abs(np.log(P)):.4f}")
print(f"Pure-A miniband floor, grid: {floor_A:.2f} meV")
print(f"Pure-A miniband floor, matching condition: {kp_floor:.2f} meV")
print(f"Pure-B miniband floor: {floor_B:.2f} meV")
print(f"Hopping t: {t:.3f} meV; Delta: {Delta:.2f} meV")
print(f"Delta/t: {ratio:.3f}")
print(f"Tail constant c, formula: {c:.4f} meV^(1/2)")
print(f"Tail constant c, formula: {c*np.sqrt(1e-3):.5f} eV^(1/2)")
print(f"Tail constant c, numerical N(E): {c_num:.4f} meV^(1/2)")
print(f"Tail constant c, layer-resolved runs: {c_layers:.4f} meV^(1/2)")
for lam, E, N in table:
    print(f"pi/k={lam:.0f}: E={E:.5f} meV, N={N:.3e} per site, "
          f"N/p^(pi/k)={N/P**lam:.3f}")
print(f"CPA edge E_c: {edge:.4f} meV = {edge/t:.4f} t")
print(f"CPA edge for infinite Delta: {edge_hard:.4f} meV")
print(f"Mean-potential edge x*Delta: {X*Delta:.3f} meV")
print(f"CPA edge, square and cubic lattice: {edge_2d:.3f}, {edge_3d:.3f} t")
print(f"CPA DOS at 0.98 E_c, eta=1e-6 t, 1e-7 t: "
      f"{below[0]:.2e}, {below[1]:.2e} per meV")
print(f"CPA DOS at 1.02 E_c, eta=1e-6 t, 1e-7 t: "
      f"{above[0]:.2e}, {above[1]:.2e} per meV")
print(f"pi/k at E_c: {lam_edge:.3f} sites")
print(f"True N(E_c), bracket: {miss_low:.5f} to {miss_high:.5f} per site")
print(f"True N(E_c), diagonalized chains: {miss_diag:.5f} per site")
print(f"Bare estimate p^(pi/k) at E_c: {P**lam_edge:.5f}")
print(f"Pure-chain N(E_c): {1/lam_edge:.4f} per site")
print(f"Ball constant d=2, formula and lattice: "
      f"{ball_constant(2):.3f}, {ball_num[2]:.3f}")
print(f"Ball constant d=3, formula and lattice: "
      f"{ball_constant(3):.2f}, {ball_num[3]:.2f}")
print(f"Ten-well run, layers and chain: {run10:.4f}, {chain10:.4f} meV")
print(f"Mean states below E_c in {PERIODS} periods: "
      f"{PERIODS*np.sqrt(miss_low*miss_high):.2f}")
print(f"Energy with one mean state in {PERIODS} periods: "
      f"{energy_of(lam_one):.3f} meV")
print(f"In-plane density of states, well mass only: {dos_2d:.3e} per meV cm^2")
print(f"Electron density filling the tail, space charge neglected: {dos_2d*area:.2e} "
      f"per cm^2 per period")
print(f"Pure-B hopping from cosine match near the floor: {t_B:.3f} meV")
print(f"Pure-A miniband width and 4t: {top_A-floor_A:.2f}, {4*t:.2f} meV")
print(f"Floor shift, A wells {MONO} nm wider: {floor_wide-kp_floor:.2f} meV")
print(f"Floor energy over band gap (rough {GAP:.0f} meV): "
      f"{100*floor_A/GAP:.1f} percent")
print(f"Thermal energy at 4.2 K and 77 K: {4.2*kT:.3f}, {77*kT:.2f} meV")
print(f"Lifetime broadening hbar/tau, tau={TAU*1e12:.0f} ps (rough): "
      f"{const.hbar/TAU/const.e*1e3:.3f} meV")
print(f"Field dropping E_c across the run pi/k: {field:.3f} kV/cm")
print("success")
```

Running it gives:

```
Well A, well B, barrier widths: 5.0, 3.0, 2.0 nm
Barrier height (rough): 250 meV
Well and barrier masses (rough): 0.067, 0.092 m_e
B fraction x: 0.4; |ln(1-x)|: 0.5108
Pure-A miniband floor, grid: 53.98 meV
Pure-A miniband floor, matching condition: 53.99 meV
Pure-B miniband floor: 85.75 meV
Hopping t: 8.615 meV; Delta: 31.78 meV
Delta/t: 3.688
Tail constant c, formula: 4.7103 meV^(1/2)
Tail constant c, formula: 0.14895 eV^(1/2)
Tail constant c, numerical N(E): 4.7105 meV^(1/2)
Tail constant c, layer-resolved runs: 4.7092 meV^(1/2)
pi/k=10: E=0.84330 meV, N=4.056e-03 per site, N/p^(pi/k)=0.671
pi/k=20: E=0.21213 meV, N=2.438e-05 per site, N/p^(pi/k)=0.667
pi/k=40: E=0.05311 meV, N=8.912e-10 per site, N/p^(pi/k)=0.667
pi/k=80: E=0.01328 meV, N=1.191e-18 per site, N/p^(pi/k)=0.667
pi/k=160: E=0.00332 meV, N=2.129e-36 per site, N/p^(pi/k)=0.667
CPA edge E_c: 1.1267 meV = 0.1308 t
CPA edge for infinite Delta: 1.4385 meV
Mean-potential edge x*Delta: 12.710 meV
CPA edge, square and cubic lattice: 0.520, 0.865 t
CPA DOS at 0.98 E_c, eta=1e-6 t, 1e-7 t: 1.19e-06, 1.19e-07 per meV
CPA DOS at 1.02 E_c, eta=1e-6 t, 1e-7 t: 7.92e-03, 7.92e-03 per meV
pi/k at E_c: 8.639 sites
True N(E_c), bracket: 0.00688 to 0.00688 per site
True N(E_c), diagonalized chains: 0.00694 per site
Bare estimate p^(pi/k) at E_c: 0.01212
Pure-chain N(E_c): 0.1157 per site
Ball constant d=2, formula and lattice: 18.168, 18.182
Ball constant d=3, formula and lattice: 129.88, 130.61
Ten-well run, layers and chain: 0.6463, 0.6454 meV
Mean states below E_c in 200 periods: 1.38
Energy with one mean state in 200 periods: 0.935 meV
In-plane density of states, well mass only: 2.799e+10 per meV cm^2
Electron density filling the tail, space charge neglected: 7.17e+07 per cm^2 per period
Pure-B hopping from cosine match near the floor: 17.794 meV
Pure-A miniband width and 4t: 52.30, 34.46 meV
Floor shift, A wells 0.283 nm wider: -2.98 meV
Floor energy over band gap (rough 1500 meV): 3.6 percent
Thermal energy at 4.2 K and 77 K: 0.362, 6.64 meV
Lifetime broadening hbar/tau, tau=1 ps (rough): 0.658 meV
Field dropping E_c across the run pi/k: 0.186 kV/cm
success
```
